# Endpoint emission decay with Gaussian clearing times and finite reactor residence time: a numerical check

```python
"""Endpoint emission for Gaussian film clearing times and a stirred reactor.

Result under test, with z = (t - mu)/sigma and Phi the normal distribution:
  S(t) = Phi(-z) + exp(-(t-mu)/tau + sigma^2/(2 tau^2)) Phi(z - sigma/tau)
S: emission relative to its plateau, background removed
mu, sigma: mean and standard deviation of the clearing time (s)
tau: lifetime of the volatile product in the reactor (s)
Example: SiO2 in a CF4 plasma, CO emission, rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import log_ndtr, jnp_zeros
from scipy.stats import norm


def signal(t, mu, sigma, tau):
    z = (t - mu) / sigma
    exponent = -(t - mu) / tau + sigma**2 / (2 * tau**2)
    return norm.sf(z) + np.exp(exponent + log_ndtr(z - sigma / tau))


def tail(t, mu, sigma, tau):
    return np.exp(-(t - mu) / tau + sigma**2 / (2 * tau**2))


def reactor(source, tau, dt, start=1.0, loss=None):
    """Trapezoidal solution of tau dS/dt = source - loss*S."""
    if loss is None:
        loss = np.ones_like(source)
    a = (0.5 * dt / tau * loss).tolist()
    b = (0.5 * dt / tau * source).tolist()
    out = [start]
    for i in range(len(a) - 1):
        out.append((out[-1] * (1 - a[i]) + b[i] + b[i + 1])
                   / (1 + a[i + 1]))
    return np.array(out)


# Example inputs
thickness_nm = 200.0
thickness_sd_nm = 4.0
rate_nm_min = 200.0
pressure_mtorr = 80.0
volume_l = 30.0
flow_sccm = 100.0
gas_temperature = 350.0
wafer_diameter_mm = 200.0
density_g_cm3 = 2.2
molar_mass_g = 60.08
dissociated = 0.30
chamber_radius_cm = 25.0
diffusion_1atm_300k = 0.15   # cm2/s, rough
excitation_change = 0.10

rate = rate_nm_min / 60
mu = thickness_nm / rate
sigma = thickness_sd_nm / rate
pressure_pa = pressure_mtorr * 1e-3 * const.torr
feed = flow_sccm * 1e-6 / 60 * const.atm / (const.k * 273.15)
gas_count = pressure_pa * volume_l * 1e-3 / (const.k * gas_temperature)
tau = gas_count / feed

dt = 0.002
t = np.arange(0, 90 + dt / 2, dt)
uncleared = norm.sf((t - mu) / sigma)
S = signal(t, mu, sigma, tau)

# Many equal-area patches, each emitting until its own film is gone
patch_count = 20000
quantile = (np.arange(patch_count) + 0.5) / patch_count
patch_thickness = thickness_nm + thickness_sd_nm * norm.ppf(quantile)
patch_source = 1 - np.searchsorted(patch_thickness, rate * t) / patch_count
patch_signal = reactor(patch_source, tau, dt)
patch_error = np.max(np.abs(patch_signal - S))
assert patch_error < 2e-4
ignited = reactor(patch_source, tau, dt, start=0.0)
assert np.max(np.abs(ignited - (S - np.exp(-t / tau)))) < 2e-4

# Direct convolution for several ratios of spread to lifetime
quad_error = 0.0
for width, life in [(sigma, tau), (0.5, 2.0), (2.0, 0.7)]:
    for time in [mu - 2, mu, mu + 1.5, mu + 5]:
        value = quad(lambda y: np.exp(-y)
                     * norm.sf((time - life * y - mu) / width),
                     0, 45, epsabs=1e-12, epsrel=1e-10, limit=300)[0]
        quad_error = max(quad_error,
                         abs(value - signal(time, mu, width, life)))
        assert value < tail(time, mu, width, life)
assert quad_error < 1e-8

# Limits of short lifetime and of vanishing spread
probe = mu + np.array([-3.0, -1.0, 0.5, 1.0, 3.0])
short_life = signal(probe, mu, sigma, 1e-3 * sigma)
assert np.max(np.abs(short_life - norm.sf((probe - mu) / sigma))) < 1e-3
sharp = signal(probe, mu, 1e-3 * tau, tau)
step_decay = np.where(probe < mu, 1.0, np.exp(-(probe - mu) / tau))
assert np.max(np.abs(sharp - step_decay)) < 1e-5

# Cumulants of the fall, from the numerical reactor solution
smooth_signal = reactor(uncleared, tau, dt)
fall = -np.diff(smooth_signal)
middle = 0.5 * (t[1:] + t[:-1])
mean_fall = np.sum(middle * fall) / np.sum(fall)
variance_fall = np.sum((middle - mean_fall)**2 * fall) / np.sum(fall)
third_fall = np.sum((middle - mean_fall)**3 * fall) / np.sum(fall)
assert abs(mean_fall - mu - tau) < 1e-4
assert abs(variance_fall - sigma**2 - tau**2) < 1e-3
assert abs(third_fall - 2 * tau**3) < 5e-3

# Decay rate, tail and recovery of the uncleared fraction
window = (t > mu - 8) & (t < mu + 15)
decay_rate = -np.gradient(np.log(smooth_signal[window]), dt)
assert np.min(np.diff(decay_rate)) > -1e-9
assert np.max(decay_rate) < (1 + 1e-6) / tau
assert abs(decay_rate[-2] * tau - 1) < 1e-4
late = mu + 10
assert abs(np.interp(late, t, smooth_signal)
           / tail(late, mu, sigma, tau) - 1) < 1e-4
recovered = S + tau * np.gradient(S, dt)
assert np.max(np.abs(recovered - uncleared)[1:-1]) < 1e-5

# Recover the parameters from the patch signal alone
i1, i2 = np.searchsorted(t, [mu + 10, mu + 14])
tau_fit = (t[i2] - t[i1]) / np.log(patch_signal[i1] / patch_signal[i2])
intercept_fit = t[i1] + tau_fit * np.log(patch_signal[i1])
area_time = np.trapezoid(patch_signal, t) if hasattr(
    np, "trapezoid") else np.trapz(patch_signal, t)
sigma_fit = np.sqrt(2 * tau_fit * (intercept_fit - area_time + tau_fit))
assert abs(tau_fit - tau) < 1e-3 and abs(sigma_fit - sigma) < 1e-2


def crossing(curve, level=0.1):
    i = np.flatnonzero(curve > level)[-1]
    return t[i] + dt * (curve[i] - level) / (curve[i] - curve[i + 1])


t10 = brentq(lambda x: signal(x, mu, sigma, tau) - 0.1, mu, mu + 20)
assert abs(crossing(patch_signal) - t10) < 2e-3
film10 = norm.sf((t10 - mu) / sigma)
t_clear = mu + sigma * norm.isf(1e-3)
slope10 = (1 - film10 / 0.1) / tau

# Neglected effect: clearing spread caused by rate rather than thickness
patch_times = patch_thickness / rate
weights = 1 / patch_times
weighted_mean = np.sum(weights * patch_times) / np.sum(weights)
assert abs(weighted_mean - (mu - sigma**2 / mu)) < 1e-4
cumulative = np.concatenate([[0], np.cumsum(weights)]) / np.sum(weights)
rate_source = 1 - cumulative[np.searchsorted(patch_times, t)]
rate_signal = reactor(rate_source, tau, dt)

# Neglected effect: parabolic thickness bowl on a disc
radius = (np.arange(patch_count) + 0.5) / patch_count
bowl_times = mu + 2 * np.sqrt(3) * sigma * (radius**2 - 0.5)
ring_area = np.concatenate([[0], np.cumsum(radius)]) / np.sum(radius)
bowl_source = 1 - ring_area[np.searchsorted(bowl_times, t)]
ramp = np.clip(0.5 - (t - mu) / (2 * np.sqrt(3) * sigma), 0, 1)
assert np.max(np.abs(bowl_source - ramp)) < 3e-4
bowl_signal = reactor(bowl_source, tau, dt)

# Neglected effect: more reactant for the film that remains.
# This holds if the exposed underlayer uses no fluorine; silicon does use it
# and can reverse the shift. Four F per dissociated CF4 and a steady fluorine
# balance are assumed; a fluorine density that lags gives a smaller effect.
wafer_area_cm2 = np.pi * (wafer_diameter_mm / 20)**2
film_loss = (wafer_area_cm2 * rate * 1e-7 * density_g_cm3
             / molar_mass_g * const.N_A)
fluorine_used = 4 * film_loss / (4 * feed * dissociated)
loading = fluorine_used / (1 - fluorine_used)


def loaded_signal(load):
    depth = np.linspace(0, 600, 60001)
    left = norm.sf((depth - thickness_nm) / thickness_sd_nm)
    arrival = cumulative_trapezoid((1 + load * left)
                                   / (rate * (1 + load)), depth, initial=0)
    now = norm.sf((np.interp(t, arrival, depth) - thickness_nm)
                  / thickness_sd_nm)
    return reactor(now * (1 + load) / (1 + load * now), tau, dt)


assert np.max(np.abs(loaded_signal(0.0) - S)) < 1e-5
load_signal = loaded_signal(loading)

# Other neglected effects.
# Product throughput assumes an underlayer that releases no etch product.
# The slowest mixing time is applied as an extra delay in series, which can
# only make the 10 % time later. It is not an estimate of finite mixing: a
# centred wafer with symmetric flow does not excite this non-axisymmetric
# mode, and real mixing can make the 10 % time earlier.
product_ratio = 3 * film_loss / feed
flow_signal = reactor(uncleared * (1 + product_ratio), tau, dt,
                      loss=1 + product_ratio * uncleared)
split_signal = signal(t, mu, sigma, tau / (1 + dissociated))
diffusion = (diffusion_1atm_300k * const.atm / pressure_pa
             * (gas_temperature / 300)**1.75)
height_cm = volume_l * 1000 / (np.pi * chamber_radius_cm**2)
radial_mode = (jnp_zeros(1, 1)[0] / chamber_radius_cm)**2
axial_mode = (np.pi / height_cm)**2
mixing_time = 1 / (diffusion * min(radial_mode, axial_mode))
mixed_signal = reactor(S, mixing_time, dt)
excited_signal = S * (1 + excitation_change * (1 - S))

print(f"Film thickness: {thickness_nm:.0f} nm")
print(f"Thickness standard deviation: {thickness_sd_nm:.1f} nm")
print(f"Etch rate: {rate_nm_min:.0f} nm/min")
print(f"Wafer diameter: {wafer_diameter_mm:.0f} mm")
print(f"Pressure: {pressure_mtorr:.0f} mTorr")
print(f"Reactor volume: {volume_l:.0f} L")
print(f"Feed flow: {flow_sccm:.0f} sccm")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Mean clearing time mu: {mu:.2f} s")
print(f"Clearing spread sigma: {sigma:.3f} s")
print(f"Residence time tau: {tau:.3f} s")
print(f"Ratio sigma/tau: {sigma/tau:.3f} (no unit)")
print(f"Mean time of signal fall: {mu+tau:.3f} s")
print(f"Standard deviation of fall: {np.hypot(sigma,tau):.3f} s")
print(f"Third cumulant of fall: {2*tau**3:.3f} s^3")
print(f"Tail intercept time: {mu+sigma**2/(2*tau):.3f} s")
for time in [58, 60, 62, 64, 66, 68]:
    print(f"t={time} s: film {100*norm.sf((time-mu)/sigma):.3g} %, "
          f"S {100*signal(time,mu,sigma,tau):.3f} %, "
          f"tail {100*tail(time,mu,sigma,tau):.3f} %")
print(f"Time when S = 10 %: {t10:.3f} s")
print(f"Film left when S = 10 %: {100*film10:.4f} %")
print(f"Log decay rate when S = 10 %: {slope10:.4f} 1/s")
print(f"Final log decay rate 1/tau: {1/tau:.4f} 1/s")
print(f"Time when 99.9 % is clear: {t_clear:.3f} s")
print(f"S when 99.9 % is clear: "
      f"{100*signal(t_clear,mu,sigma,tau):.2f} %")
print(f"Largest patch-model difference: {patch_error:.1e} (of plateau)")
print(f"Largest quadrature difference: {quad_error:.1e} (of plateau)")
print(f"tau recovered from patch signal: {tau_fit:.3f} s")
print(f"sigma recovered from patch signal: {sigma_fit:.3f} s")
print(f"Flux-weighted mean, rate spread: {weighted_mean:.3f} s")
print(f"SiO2 removal: {film_loss:.3e} formula units/s")
print(f"Feed: {feed:.3e} molecules/s")
print(f"Dissociated feed fraction: {dissociated:.2f} (no unit)")
print(f"Loading parameter: {loading:.3f} (no unit)")
print(f"Product-to-feed flow ratio: {product_ratio:.3f} (no unit)")
print(f"Diffusion coefficient: {diffusion:.0f} cm2/s")
print(f"Chamber radius: {chamber_radius_cm:.0f} cm")
print(f"Slowest mixing time: {mixing_time:.3f} s")
print(f"Excitation change: {100*excitation_change:.0f} %")
print("Neglected effects: largest change of S; shift of 10 % time")
for name, curve in [("Rate-caused spread", rate_signal),
                    ("Thickness bowl", bowl_signal),
                    ("Steady reactant loading, inert underlayer", load_signal),
                    ("Product throughput", flow_signal),
                    ("Feed dissociation", split_signal),
                    ("Extra series delay", mixed_signal),
                    ("Excitation change", excited_signal)]:
    change = 100 * np.max(np.abs(curve - S)[t > mu - 10])
    print(f"{name}: {change:.2f} % of plateau; "
          f"{crossing(curve)-t10:+.3f} s")
print("PASS")
```

Printed output:

```
Film thickness: 200 nm
Thickness standard deviation: 4.0 nm
Etch rate: 200 nm/min
Wafer diameter: 200 mm
Pressure: 80 mTorr
Reactor volume: 30 L
Feed flow: 100 sccm
Gas temperature: 350 K
Mean clearing time mu: 60.00 s
Clearing spread sigma: 1.200 s
Residence time tau: 1.479 s
Ratio sigma/tau: 0.812 (no unit)
Mean time of signal fall: 61.479 s
Standard deviation of fall: 1.904 s
Third cumulant of fall: 6.467 s^3
Tail intercept time: 60.487 s
t=58 s: film 95.2 %, S 98.770 %, tail 537.531 %
t=60 s: film 50 %, S 78.986 %, tail 138.997 %
t=62 s: film 4.78 %, S 33.668 %, tail 35.942 %
t=64 s: film 0.0429 %, S 9.283 %, tail 9.294 %
t=66 s: film 2.87e-05 %, S 2.403 %, tail 2.403 %
t=68 s: film 1.31e-09 %, S 0.621 %, tail 0.621 %
Time when S = 10 %: 63.889 s
Film left when S = 10 %: 0.0595 %
Log decay rate when S = 10 %: 0.6722 1/s
Final log decay rate 1/tau: 0.6763 1/s
Time when 99.9 % is clear: 63.708 s
S when 99.9 % is clear: 11.29 %
Largest patch-model difference: 3.8e-06 (of plateau)
Largest quadrature difference: 2.2e-16 (of plateau)
tau recovered from patch signal: 1.479 s
sigma recovered from patch signal: 1.200 s
Flux-weighted mean, rate spread: 59.976 s
SiO2 removal: 2.309e+18 formula units/s
Feed: 4.478e+19 molecules/s
Dissociated feed fraction: 0.30 (no unit)
Loading parameter: 0.208 (no unit)
Product-to-feed flow ratio: 0.155 (no unit)
Diffusion coefficient: 1866 cm2/s
Chamber radius: 25 cm
Slowest mixing time: 0.099 s
Excitation change: 10 %
Neglected effects: largest change of S; shift of 10 % time
Rate-caused spread: 0.58 % of plateau; -0.024 s
Thickness bowl: 2.33 % of plateau; -0.026 s
Steady reactant loading, inert underlayer: 1.65 % of plateau; -0.101 s
Product throughput: 1.15 % of plateau; +0.051 s
Feed dissociation: 6.97 % of plateau; -0.655 s
Extra series delay: 2.40 % of plateau; +0.102 s
Excitation change: 2.50 % of plateau; +0.129 s
PASS
```
